Direction averages of the squared piezoelectric coupling in zincblende crystals

**Problem**

A sound wave in a zincblende crystal polarizes the lattice, and the resulting electric potential scatters electrons. The strength depends on the unit propagation direction n and the unit polarization ξ of the wave.

(a) Find the squared coupling in units of e14², where e14 is the piezoelectric constant.

(b) Average it over all n, for the longitudinal mode and for the two transverse modes together.

(c) Show why a uniform average over n is the right one for electrons on a spherical energy surface, and find the momentum relaxation rate.

(d) Evaluate the rate and the mobility it would allow in cubic SiC at 300 K.

The algebra is in atomic units (ħ = e = m_e = 1, Gaussian form of electrostatics). Take long waves, a scalar dielectric constant κ and isotropic elasticity, so that one mode has ξ = n and two have ξ perpendicular to n. Leave out screening by free carriers and the small stiffening of the lattice by its own piezoelectric field.

**Hints**

1. Use the twofold and threefold rotations of the crystal to find which components of the piezoelectric tensor survive.

2. Sound is slow compared with light, so the field is electrostatic. Impose ∇·D = 0.

3. Write the coupling as a scalar product ξ·g. The three polarizations form an orthonormal set, so the transverse modes need not be constructed.

4. In elastic scattering through an angle θ, the phonon wave number obeys q² = 2k²(1 − cos θ).

**Solution**

*(a) The coupling*

Let e_ijk give the polarization component i caused by the strain component jk. A half turn about z reverses x and y, so a surviving component must contain x and y an even number of times in total. A half turn about x requires the same of y and z. The numbers of x, y and z indices therefore have equal parity. They add up to three, so each occurs once. The threefold rotation about [111] makes cyclic permutations equal, and the symmetry of the strain in j and k makes the remaining ones equal. One constant is left:

P_x = e14 (∂_y u_z + ∂_z u_y), and cyclic permutations.

Here u is the displacement, and e14 multiplies the engineering shear strain, the full sum in the bracket. Taking the divergence, each mixed derivative appears twice:

∇·P = 2 e14 (∂_y∂_z u_x + ∂_z∂_x u_y + ∂_x∂_y u_z).

For the wave u = ξ a sin(q·r) with q = q n, two derivatives bring down −q² n_y n_z and its partners. Hence

∇·P = −e14 q² M a sin(q·r),

M = 2(n_y n_z ξ_x + n_z n_x ξ_y + n_x n_y ξ_z).

With D = κE + 4πP and E = −∇φ, the condition ∇·D = 0 reads κ∇²φ = 4π∇·P. The left side is −κq²φ, so the factors −q² cancel:

φ = (4π e14/κ) M a sin(q·r).

The squared coupling in units of e14² is M². The potential per unit displacement does not depend on q: strain and polarization grow as q, and integrating the field to a potential removes that factor. A deformation potential follows the strain itself and keeps it. This is why piezoelectric scattering gains weight at small q.

*(b) The averages*

Define g = 2(n_y n_z, n_z n_x, n_x n_y), so that M = ξ·g. For the longitudinal mode ξ = n, and each of the three terms contributes 2n_x n_y n_z:

M_L = 6 n_x n_y n_z.

The squared components of g along three orthonormal polarizations add up to |g|². The transverse modes therefore have

ΣM_T² = |g|² − M_L²,

whichever perpendicular pair is chosen.

Two averages over the sphere are needed. Put n_z = z, n_x = √(1 − z²) cos φ and n_y = √(1 − z²) sin φ, where φ is now the azimuth. Uniform directions have z uniform between −1 and 1. The azimuthal mean of cos²φ sin²φ = sin²(2φ)/4 is 1/8. Then

⟨n_x² n_y²⟩ = (1/8) ∫₀¹ (1 − z²)² dz = (1/8)(8/15) = 1/15,

⟨n_x² n_y² n_z²⟩ = (1/8) ∫₀¹ z²(1 − z²)² dz
= (1/8)(1/3 − 2/5 + 1/7) = (1/8)(8/105) = 1/105.

The longitudinal average is

⟨M_L²⟩ = 36/105 = 12/35.

The squared length of g has three equal averages, each multiplied by 4:

⟨|g|²⟩ = 4 × 3 × 1/15 = 4/5 = 28/35.

The transverse modes together have

⟨ΣM_T²⟩ = 28/35 − 12/35 = 16/35.

The value 16/35 is a sum over two modes, so the mean per transverse mode is 8/35. The division between them depends on the basis. For the azimuthal polarization (−sin φ, cos φ, 0),

M = 2z√(1 − z²)(cos²φ − sin²φ) = 2z√(1 − z²) cos 2φ.

Its mean square is 4 × (1/2) × (1/3 − 1/5) = 4/15 ≈ 0.267. The other polarization receives the remainder, 16/35 − 4/15 = 4/21 ≈ 0.190. Since both modes have the same speed in an isotropic medium, only their sum enters the rate.

The averages hide a strong dependence on direction. Along [100], g vanishes and no mode couples. Along [110], g = (0, 0, 1) is perpendicular to n: the longitudinal coupling is zero and the transverse sum is 1. Along [111], g is parallel to n and has length 2/√3, so the longitudinal value is 4/3 and the transverse sum is zero.

*(c) From the average to a scattering rate*

Take a band E = k²/(2m). Let ρ be the mass density, Ω the volume, v the sound speed and c = ρv² the elastic constant of a mode with frequency ω = vq. The squared displacement amplitude per phonon is 1/(2ρΩω). Absorption is weighted by the phonon number N and emission by N + 1. When k_BT is much larger than ω, their sum is close to 2k_BT/ω. The total squared matrix element is then

|V|² = (4π e14/κ)² M² k_BT/(Ω c q²).

The sign of the electron charge disappears in the square. If the phonon energy is also neglected in energy conservation, the electron stays on its shell. Momentum loss carries the factor 1 − cos θ, and hint 4 gives

(1 − cos θ)/q² = 1/(2k²).

The angular factor cancels the 1/q² completely. What remains is the average of M² over final states.

For a fixed initial k, let β be the angle between q = k′ − k and −k. The triangle formed by k, k′ and q has two equal sides, so q = 2k cos β. Comparing with hint 4 gives cos θ = 1 − 2cos²β. Final directions are uniform in cos θ, hence

½ |d cos θ| = 2 cos β d(cos β), with 0 ≤ cos β ≤ 1.

This puts q in one hemisphere. Because M² is unchanged under n → −n, the weight can be spread over the whole sphere. Relative to a uniform distribution it is then 2|n·k̂|, where k̂ is the direction of k. The average of |n·k̂| over k̂ is 1/2, so after averaging over initial directions on the shell the weight is 1. The uniform average thus belongs to the shell-averaged rate, not to each separate k.

The density of final states per spin and volume is mk/(2π²). The golden rule gives

1/τ = 2π × mk/(2π²) × (4π e14/κ)² k_BT S/(2k²)
= (4π e14/κ)² k_BT m S/(2πk),

S = (12/35)/c_L + (16/35)/c_T.

In SI units the same rate is (e e14/ε)² k_BT m S/(2πħ³k), with ε the absolute permittivity.

Using this τ for the mobility assumes that, at each energy, the field-induced change of the distribution is proportional to the component of k along the field. Since M² depends on direction, this is an approximation, but a close one: for the SiC constants of part (d), solving the elastic Boltzmann equation on the shell raises the mobility by only 0.2%.

The rate falls as 1/k, so τ grows as √E. For nondegenerate electrons the drift average weights τ with E^(3/2) exp(−E/k_BT), which gives

⟨τ⟩ = τ(k_BT) Γ(3)/Γ(5/2) = 1.5045 τ(k_BT).

At E = k_BT the rate varies as T/√T, so within this model the mobility falls as T^(−1/2). The law fails at low temperature. For the SiC inputs below, the largest longitudinal phonon energy at E = k_BT reaches k_BT near 30 K. In a doped sample screening breaks the law earlier: with 10¹⁷ electrons per cm³ held fixed, it lowers the rate at E = k_BT by about 18% at 150 K and 42% at 77 K.

*(d) Cubic SiC*

Cubic (3C) SiC has the zincblende structure. The following inputs are rough typical values: e14 = 0.35 C/m², κ = 9.7, and c11, c12, c44 = 390, 140, 250 GPa. The conduction valleys have masses of about 0.68 (long axis) and 0.25 (transverse) electron masses. The spherical model uses their density-of-states mass, (0.68 × 0.25²)^(1/3) = 0.349.

The elastic constants must first be made isotropic. The stiffness for displacement along n is c11 Σn_i⁴ + 2(c12 + 2c44) Σn_i²n_j², the second sum running over the three pairs. With ⟨n_i⁴⟩ = 1/5 and ⟨n_i²n_j²⟩ = 1/15,

c_L = (3c11 + 2c12 + 4c44)/5 = 490 GPa.

The three mode stiffnesses add up to c11 + 2c44 in every direction. Half of what c_L leaves is

c_T = (c11 − c12 + 3c44)/5 = 200 GPa.

The coupling field e14/ε is 40.75 MV/cm, and k at E = k_BT is 0.4866 nm⁻¹. The compliance sum is

S = 0.3429/490 + 0.4571/200 = 0.00299 GPa⁻¹.

In SI base units, e e14/ε = 6.53 × 10⁻¹⁰, k_BT = 4.14 × 10⁻²¹ and m = 3.18 × 10⁻³¹, so

1/τ = (6.53 × 10⁻¹⁰)² × 4.14 × 10⁻²¹ × 3.18 × 10⁻³¹ × 2.99 × 10⁻¹² / [2π × (1.055 × 10⁻³⁴)³ × 4.87 × 10⁸]
≈ 4.7 × 10¹¹ s⁻¹.

The longitudinal part is 1.1 × 10¹¹ s⁻¹ and the transverse part 3.6 × 10¹¹ s⁻¹. Their ratio is (16/12)(490/200) = 3.3: the transverse modes have more total coupling and are also softer, and the second factor is the larger.

The averaged time is 1.5045/(4.67 × 10¹¹ s⁻¹) = 3.2 ps. The mobility e⟨τ⟩/m is about 1.6 × 10⁴ cm²/Vs. This is the low-field bulk limit set by piezoelectric scattering alone.

**How this compares with a real channel**

The mobility of real n-type cubic SiC at room temperature is roughly several hundred cm²/Vs, far below this limit, so other scattering must dominate. Take 10¹⁷ electrons per cm³ with one ionized donor each. With standard Born-approximation couplings, the momentum-loss rates at E = k_BT are 3.3 × 10¹² s⁻¹ for screened impurities, 9.1 × 10¹¹ s⁻¹ for an assumed acoustic deformation potential of 10 eV, and 3.6 × 10¹¹ s⁻¹ for absorption of polar optical phonons of 0.12 eV, with an assumed high-frequency dielectric constant of 6.5. Piezoelectric scattering supplies about 9% of the sum of these four rates. The impurity value is only a rough guide: k times the donor Bohr radius is about 0.7 here, while the Born approximation needs it well above 1. Summing partial waves for the same screened attractive potential gives about 2.6 × 10¹² s⁻¹, which raises the piezoelectric share to about 11%. Averaged over energy with the Born rates, the four mechanisms give about 1.4 × 10³ cm²/Vs (1.3 × 10³ with optical-phonon emission added), still above the measured values, so they are not the whole account. Intervalley scattering, crystal defects, interface roughness, confinement and field heating are not included; in a thin channel, confinement also changes the set of phonon directions over which one averages. The mobility limit varies as the inverse square of e14, so a small relative error in that input counts double.

The deformation-potential comparison can be traced by hand. That coupling has D² in place of (e e14/ε)² M²/q², and the shell average of 1 − cos θ is 1. The ratio of the two rates is therefore

2k² [D/(e e14/ε)]² /(c_L S) = 2 × 0.4866² × 2.454²/1.463 = 1.95,

where 2.454 nm is 10 eV divided by the coupling force. The ratio grows as k², that is, as E. In this model the piezoelectric part exceeds the deformation-potential part below about 0.02585/1.95 = 0.013 eV.

Screening multiplies |V|² by q⁴/(q² + q_D²)², where q_D is the inverse Debye length. At this density it lowers the piezoelectric rate at E = k_BT by 7%. Keeping the phonon energy lowers the longitudinal part by 1.4% and the transverse part by 0.6%. The stiffening parameter e14²/(ε c_T) is 0.7%, and the electron density is 0.6% of the effective density of states, so degeneracy is negligible.

**Variation 1: electrons moving along [001]**

*What are the averages if k is held along [001]?*

The weight is now 2|n_z|. Put t = z², so that 2z dz = dt on the upper hemisphere. The azimuthal mean of M_L² is 36 t(1 − t)²/8, and

⟨M_L²⟩ = (9/2) ∫₀¹ t(1 − t)² dt = (9/2)(1/12) = 3/8.

For the total, |g|² = 4[n_x²n_y² + n_z²(n_x² + n_y²)] has azimuthal mean (1 − t)²/2 + 4t(1 − t). Its integral is 1/6 + 2/3 = 5/6. The transverse sum is 5/6 − 3/8 = 11/24 ≈ 0.458.

Both values exceed the uniform ones, 0.343 and 0.457. For k along [111] numerical integration gives 0.333 and 0.444, both smaller. With the elastic constants of part (d), the rate for [001] is 2.4% above the shell average and that for [111] is 2.8% below it. The coupling varies strongly with phonon direction, but the broad weight |n·k̂| smooths most of this out.

**Variation 2: cubic elasticity and ellipsoidal valleys**

*What survives when the crystal is elastically anisotropic?*

The modes are now the eigenvectors of the acoustic matrix Γ, with elements

Γ_ii = c11 n_i² + c44(1 − n_i²),
Γ_ij = (c12 + c44) n_i n_j for i ≠ j.

In a general direction they are neither purely longitudinal nor purely transverse. They are still orthonormal, so the total average 4/5 survives. Its division does not: for the SiC constants the stiffest branch has 0.408 and the other two together 0.392, in place of 0.343 and 0.457.

The rate needs the sum of M²/c over the modes. Expanding g in the eigenvectors of Γ gives

S(n) = g·Γ⁻¹·g.

Its uniform average is 0.84 times the isotropic S. Two directions show the trend. Along [110] the coupled wave is polarized along z and has stiffness c44 = 250 GPa, where the isotropic model uses 200. Along [111] the coupled wave has stiffness (c11 + 2c12 + 4c44)/3 = 557 GPa, where the isotropic model uses 490. The isotropic model is too soft in both.

*How do the unequal masses enter?*

Let m_d be the density-of-states mass, μ_i = m_i/m_d, and k_i = √μ_i κ_i, where κ is now a rescaled wave vector and not the dielectric constant. The energy surface is then a sphere in κ. Because the scattering probability W is the same in both directions between two states, the relaxation rate of κ_i is the shell average of W(κ_i − κ′_i)²/2, divided by ⟨κ_i²⟩ = κ²/3. Write κ − κ′ = p s with s a unit vector. Then q² = p² Σμ_j s_j². Since W is proportional to S(n)/q², the length p cancels, and S in the rate is replaced by

F_i = ⟨3 s_i² S(n)/Σ_j μ_j s_j²⟩,

with s uniform on the sphere and n along q. For equal masses and cubic symmetry this returns the average of S.

The mobility follows from averaging eτ_i/m_i over the three axes, which accounts for equally filled valleys. With isotropic elasticity the unequal masses raise it by about 9%. With cubic elasticity as well, the rise is about 29%, to roughly 2.1 × 10⁴ cm²/Vs. For these SiC inputs the fractions 12/35 and 16/35 thus give the piezoelectric limit to within about 30%, measured against the spherical model; cubic elasticity alone, with equal masses, raises it by 18%.

Calculated quantities

```
Direction averages, in units of e14^2
mean nx^2 ny^2: 0.066667 1
mean nx^2 ny^2 nz^2: 0.0095238 1
longitudinal average: 0.34285714 1
transverse average, both modes: 0.45714286 1
share of polar-angle polarization: 0.19048 1
share of azimuthal polarization: 0.26667 1
[100] longitudinal, transverse: 0.0000, 0.0000
[110] longitudinal, transverse: 0.0000, 1.0000
[111] longitudinal, transverse: 1.3333, 0.0000
fixed k [001], L and T averages: 0.3750, 0.4584
fixed k [111], L and T averages: 0.3333, 0.4444
Cubic SiC example, rough typical inputs
temperature: 300 K
e14: 0.35 C/m2
static dielectric constant: 9.7 1
c11, c12, c44: 390, 140, 250 GPa
mass density: 3.2 g/cm3
valley masses, long and transverse: 0.68, 0.25 m_e
density-of-states mass per valley: 0.349 m_e
electron density: 1e+17 cm^-3
thermal energy: 0.02585 eV
wave number at E = kT: 0.4866 nm^-1
averaged c_L: 490 GPa
averaged c_T: 200 GPa
coupling field e14/eps: 40.75 MV/cm
longitudinal rate at E = kT: 1.095e+11 s^-1
transverse rate at E = kT: 3.578e+11 s^-1
total piezoelectric rate: 4.673e+11 s^-1
Maxwell average factor: 1.5045 1
piezoelectric-limited mobility: 1.623e+04 cm2/Vs
Size of neglected effects
cubic elasticity, upper-branch average: 0.40792 1
cubic elasticity, two lower branches: 0.39208 1
rate ratio, cubic/isotropic elasticity: 0.8445 1
mobility ratio, mass anisotropy alone: 1.085 1
mobility ratio, mass and elasticity: 1.285 1
largest elastic-limit L phonon energy: 0.00793 eV
inelastic/elastic rate, longitudinal: 0.9864 1
inelastic/elastic rate, transverse: 0.9944 1
screened/unscreened rate: 0.9331 1
stiffening e14^2/(eps c_T): 0.00713 1
density / effective density of states: 0.00644 1
assumed deformation potential: 10 eV
assumed optical phonon energy: 0.12 eV
assumed high-frequency dielectric constant: 6.5 1
deformation-potential rate: 9.11e+11 s^-1
polar-optical absorption rate: 3.56e+11 s^-1
ionized-impurity rate, one per electron: 3.25e+12 s^-1
```
